# k-grid convergence of exciton binding energies in a Wannier-Mott model, part 1

(Sections cited here and not found follow in the second part.)

A model with roughly the mass and screening of GaAs has an exact exciton binding energy of 0.00675 eV. Solved on a uniform $20^3$ k-grid, the same model gives 0.00055 eV if the divergent $q=0$ term of the electron-hole attraction is dropped, 0.046 eV if that term is replaced by its average over a small sphere, and 0.053 eV with a Madelung-type correction. The three answers span two orders of magnitude and none is near the exact one. Comparing $20^3$ with a neighbouring grid would not expose the first failure, because on coarse grids through $\mathbf k=0$ the uncorrected binding hardly depends on the spacing. What is needed is the law by which the binding energy approaches its limit, for each treatment of $q=0$, in terms of the grid spacing and the exciton radius.

## The model

Atomic units are used in the algebra. The model has one parabolic valence and one parabolic conduction band with reduced mass $\mu$, a static isotropic dielectric constant $\varepsilon$, no exchange term, no coupling to de-excitations, and Bloch overlaps equal to one. The grid contains $\mathbf k=0$, has cubic symmetry, and assigns a volume $\Delta^3$ to each point. With $L=2\pi/\Delta$, $V=L^3$ and energies counted from the gap, the Bethe-Salpeter Hamiltonian is

$$H_{\mathbf k\mathbf k'}=\frac{k^2}{2\mu}\delta_{\mathbf k\mathbf k'}-\frac{1}{V}\frac{4\pi}{\varepsilon|\mathbf k-\mathbf k'|^2}.$$

For $\Delta\to0$ this is the hydrogen problem with radius $a=\varepsilon/\mu$, binding $\mathrm{Ry}^*=\mu/2\varepsilon^2=1/(2\varepsilon a)$ and ground state $\psi=(\pi a^3)^{-1/2}e^{-r/a}$. All errors below are $\delta=(E_b-\mathrm{Ry}^*)/\mathrm{Ry}^*$ with $E_b=-E$, and $u=a/L=a\Delta/2\pi$.

From $\langle r^n\rangle=4a^{-3}\int r^{n+2}e^{-2r/a}dr=4(n+2)!\,a^n/2^{n+3}$ follow $\langle r\rangle=3a/2$ and $\langle r^2\rangle=3a^2$. The angular integral of a plane wave gives $\int e^{-r/a}e^{-i\mathbf k\cdot\mathbf r}d^3r=(4\pi/k)\int re^{-r/a}\sin kr\,dr=8\pi a^3/(1+k^2a^2)^2$, so

$$\phi(k)=\frac{8\sqrt\pi\,a^{3/2}}{(1+k^2a^2)^2}.$$

## Back of the envelope

The amplitude $\phi$ has width $1/a$, so a grid with $a\Delta\gg1$ places a single point on it and cannot describe the state. That gives the necessary condition $\Delta\lesssim1/a$.

The singular kernel asks for more. The sum $V^{-1}\sum_{\mathbf q}$ stands for $\int d^3q/(2\pi)^3$. Dropping the point $\mathbf q=0$ removes a region of volume $\Delta^3$, say a sphere with $\tfrac{4\pi}{3}q_c^3=\Delta^3$. If $\phi$ is nearly constant over $q_c$, the lost attraction is

$$\int_{q<q_c}\frac{d^3q}{(2\pi)^3}\frac{4\pi}{\varepsilon q^2}=\frac{2q_c}{\pi\varepsilon}=\frac{s_{\rm sph}}{\varepsilon L},\qquad s_{\rm sph}=4\Big(\frac{3}{4\pi}\Big)^{1/3}=2.4814,$$

where $q_c=(3/4\pi)^{1/3}\,2\pi/L$ was inserted. The factor $q^2$ of the volume element cancels the singularity, so the loss is linear in $\Delta$, where a smooth integrand would lose only $\Delta^3$. Dividing by $1/(2\varepsilon a)$ gives $\delta\approx-2s_{\rm sph}u=-(s_{\rm sph}/\pi)\,a\Delta=-0.79\,a\Delta$. An accuracy of 1% then needs $a\Delta\approx0.013$, about eighty times finer than the width of $\phi$.

This argument suggests that putting the sphere integral back on the diagonal removes the linear error. It overlooks the neighbouring cells. The mean of a function $f$ over a cubic cell exceeds its centre value by $\Delta^2\nabla^2f/24$ at leading order, because each coordinate has variance $\Delta^2/12$ and the Taylor series supplies a factor $1/2$. Since $\nabla^2q^p=p(p+1)q^{p-2}$, one has $\nabla^2q^{-2}=2q^{-4}>0$. At $\mathbf q=\mathbf n\Delta$ the point value therefore falls short by an amount proportional to $1/(\Delta^2n^4)$, and multiplying by $1/V\propto\Delta^3$ and summing over $\mathbf n\ne0$ gives a convergent sum times $\Delta$. A second linear term exists, of the same sign as the first. Its size requires the controlled derivation.

## The grid as a supercell

The grid points are the reciprocal vectors $\mathbf G$ of a lattice $\{\mathbf R\}$ with cell volume $V$. In the basis $V^{-1/2}e^{i\mathbf k\cdot\mathbf r}$ a periodic potential has as matrix element its Fourier coefficient at $\mathbf k-\mathbf k'$. With the $q=0$ term dropped, $H$ is therefore exactly $-\nabla^2/2\mu-v(\mathbf r)/\varepsilon$ with periodic boundary conditions and

$$v(\mathbf r)=\frac{4\pi}{V}\sum_{\mathbf G\neq0}\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2}.$$

Applying the Laplacian term by term and using $V^{-1}\sum_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}=\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)$,

$$\nabla^2v=-\frac{4\pi}{V}\sum_{\mathbf G\ne0}e^{i\mathbf G\cdot\mathbf r}=-4\pi\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)+\frac{4\pi}{V}.$$

The electron sees its hole, all periodic images of the hole, and a uniform background that neutralizes them. Define $w=v-1/r$. Because $\nabla^2(1/r)=-4\pi\delta(\mathbf r)$, $w$ is regular and obeys $\nabla^2w=4\pi/V$ up to the nearest image. Since $\nabla^2r^2=6$, a particular solution is $2\pi r^2/3V$, and the rest is harmonic:

$$v(\mathbf r)=\frac1r-\frac{\alpha}{L}+\frac{2\pi r^2}{3V}+h(\mathbf r),\qquad\nabla^2h=0,\quad h(0)=0.$$

Here $-\alpha/L=w(0)$; $L$ is the only length, so $\alpha$ is a pure number fixed by the lattice type. By the mean-value property the average of $h$ over any sphere about the origin that encloses no image is $h(0)=0$, and cubic symmetry makes $h$ start at $l=4$, of order $r^4/L^5$.

To evaluate $\alpha$, split $1=e^{-G^2/4\eta^2}+(1-e^{-G^2/4\eta^2})$ in each term. The function $4\pi e^{-q^2/4\eta^2}/q^2$ is the transform of $\mathrm{erf}(\eta r)/r$, the potential of a unit Gaussian charge, so the second piece is the transform of $\mathrm{erfc}(\eta r)/r$, and it has the finite limit $\pi/\eta^2$ at $q=0$. Adding and subtracting that limit completes the sum over all $\mathbf G$, which the Poisson formula turns into $\sum_{\mathbf R}\mathrm{erfc}(\eta|\mathbf r-\mathbf R|)/|\mathbf r-\mathbf R|-\pi/\eta^2V$. In the $\mathbf R=0$ term, $\mathrm{erfc}(\eta r)/r-1/r\to-2\eta/\sqrt\pi$. Hence

$$\frac{\alpha}{L}=\frac{2\eta}{\sqrt\pi}-\frac{4\pi}{V}\sum_{\mathbf G\ne0}\frac{e^{-G^2/4\eta^2}}{G^2}+\frac{\pi}{\eta^2V}-\sum_{\mathbf R\neq0}\frac{\mathrm{erfc}(\eta R)}{R},$$

which gives $\alpha=2.8373$ for a simple cubic (sc) and $2.8883$ for an fcc supercell.

## Dropped term, averaged term and Madelung term

The perturbation of the hydrogen problem is $-w/\varepsilon$. Its constant part shifts the energy exactly, however large it is. The $r^2$ part is taken at first order, and $h$ vanishes at first order on the spherical 1s density:

$$E=-\mathrm{Ry}^*+\frac{\alpha}{\varepsilon L}-\frac{2\pi\langle r^2\rangle}{3\varepsilon V}+\dots$$

Changing the sign, multiplying by $1/\mathrm{Ry}^*=2\varepsilon a$ and inserting $\langle r^2\rangle=3a^2$,

$$\delta_{\rm drop}=-2\alpha u+4\pi u^3 .$$

The linear term $\alpha/\varepsilon L$ involves neither $\mu$ nor the shape of $\psi$; it holds for any exciton localized well inside the supercell. The cubic term is positive because the background enclosed within radius $r$ partly undoes the constant shift. The leading omitted terms are the second order of the $r^2$ term, of order $u^6$, and the overlap of the exciton with its images at nearest distance $d$, of order $e^{-d/a}$ up to powers. On a grid through $\mathbf k=0$ all images enter in phase, the nodeless combination is the lowest, and the overlap adds binding. A rigidly shifted grid leaves all differences $\mathbf k-\mathbf k'$, and so $v$, unchanged and only twists the boundary condition, which alters the overlap term and not the power laws.

Any treatment that puts a value $-s/\varepsilon L$ on the diagonal adds the same number for every $\mathbf k$ in this model. It is a multiple of the identity: the eigenvectors are untouched and

$$\delta_s=-2(\alpha-s)u+4\pi u^3 .$$

The sphere has $s=2.4814$. For the cubic cell of an sc grid, setting $\mathbf q=\Delta\,\mathbf t$ gives the diagonal value $V^{-1}4\pi C/\Delta^2=C/\pi L$ with $C=\int d^3t/t^2$ over the unit cube. Because $\nabla\cdot(\mathbf t/t^2)=3/t^2-2/t^2=1/t^2$, the divergence theorem, with six faces on which $\mathbf t\cdot\hat{\mathbf n}=\tfrac12$, gives $C=3\iint dx\,dy/(\tfrac14+x^2+y^2)=7.6741$ and $s=C/\pi=2.4427$. The cube value lies below $\alpha$, as the sign of the neighbour-cell term demands. The sphere gathers the volume $\Delta^3$ closest to the singularity and so gives a larger value than any space-filling cell of that volume; numerically it also lies below $\alpha$. In terms of $a\Delta=2\pi u$ the linear coefficient is $(\alpha-s)/\pi$: on fcc it falls from 0.9194 to 0.1295 with the sphere, on sc from 0.9031 to 0.1256 with the cube. In these two cases averaging over the central region reduces the linear error about sevenfold; a less compact cell, such as the parallelepiped of the primitive reciprocal vectors on fcc, has a smaller $s$ and gains less. The exponent stays at one.

The choice $s=\alpha$ removes the linear term:

$$\delta_{\rm Mad}=4\pi u^3=\frac{4\pi}{(2\pi)^3}(a\Delta)^3=0.0507\,(a\Delta)^3 .$$

This is what an auxiliary-function correction of the Gygi-Baldereschi type computes. For $F(q)=4\pi e^{-q^2/4\eta^2}/q^2$ the integral is $\int d^3q\,F/(2\pi)^3=(2/\pi)\int_0^\infty e^{-q^2/4\eta^2}dq=2\eta/\sqrt\pi$, so the first two terms of the formula for $\alpha/L$ are the integral of $F$ minus its grid sum. The erfc sum is negligible for $\eta L\gg1$. Leaving out $\pi/\eta^2V$ at fixed $\eta$ adds an error of order $\Delta^3$, so no linear term returns. If $\eta$ is instead tied to the grid, with $\eta L$ constant, the omitted term is itself linear in $\Delta$ and must be kept.

## Averaging every cell

A different remedy replaces every element by its cell average, $\bar W(\mathbf q)=\Delta^{-3}\int_{\rm cell}W(\mathbf q+\mathbf p)\,d^3p$ with $W=4\pi/q^2$. Take an sc grid. Writing $W$ as the transform of $1/r$ and doing the $\mathbf p$ integral over $|p_i|<\Delta/2=\pi/L$ shows that $\bar W$ is the transform of $S(\mathbf r)/r$, where $S=\prod_i\sin(\pi\xi_i)/(\pi\xi_i)$ and $\xi_i=x_i/L$. The Poisson formula over all $\mathbf G$, now including zero, gives the potential $\bar v=\sum_{\mathbf R}S(\mathbf r-\mathbf R)/|\mathbf r-\mathbf R|$.

In the home term $S=1-\pi^2r^2/6L^2+\dots$, which contributes $1/r-\pi^2r/6L^2$. Each image vanishes at $\mathbf r=0$, since $S$ is zero at every nonzero lattice vector, so no constant of order $1/L$ survives. For an image on an axis, $\mathbf R=nL\hat{\mathbf x}$, with $\xi=x/L$,

$$\frac{\sin\pi(\xi-n)}{\pi(\xi-n)}=(-1)^{n+1}\frac{\xi}{n}\Big(1+\frac{\xi}{n}+\dots\Big),\qquad\frac{1}{|\mathbf r-\mathbf R|}=\frac{1}{|n|L}\Big(1+\frac{\xi}{n}+\dots\Big),$$

from $\sin\pi(\xi-n)=(-1)^n\sin\pi\xi$, $1/(\xi-n)=-(1+\xi/n)/n$ and $\mathbf r\cdot\mathbf R/R^2=\xi/n$. In the product the term linear in $\xi$ is odd in $n$ and cancels between $\pm n$. The quadratic term is $(-1)^{n+1}2\xi^2/(|n|^3L)$, and the sum over $\pm n$ is $4x^2L^{-3}\sum_{n\ge1}(-1)^{n+1}n^{-3}$. The alternating sum equals $\zeta(3)-2\cdot2^{-3}\zeta(3)=\tfrac34\zeta(3)$, so the three axes give $3\zeta(3)r^2/L^3$. Images with two nonzero indices start as $\xi_1\xi_2/(nm|\mathbf R|)$, odd in $n$, and cancel at this order; those with three start at third order in $r$. First-order perturbation theory gives $E+\mathrm{Ry}^*=\pi^2\langle r\rangle/6\varepsilon L^2-3\zeta(3)\langle r^2\rangle/\varepsilon L^3$, and multiplication by $-2\varepsilon a$ yields

$$\delta_{\rm avg}=-\frac{\pi^2}{2}u^2+18\zeta(3)u^3,\qquad18\zeta(3)=21.637 .$$

The leading term equals $-(a\Delta)^2/8$. The words "singularity correction" thus cover exponents one, two and three.

The leading error in the binding energy is linear in the grid spacing when the $q=0$ term is dropped or averaged over a central region, quadratic when every cell is averaged, and cubic with the Madelung term. What remains is to treat the momentum cutoff and the coarse-grid limit, test these laws against diagonalization, and estimate the grids needed for GaAs and LiF.
